# Polar field and band lineup in LaAlO3 films on SrTiO3

A film of \(n\) unit cells of LaAlO₃ is grown on SrTiO₃ (001) that ends in a TiO₂ plane. The film planes follow in the order LaO, AlO₂, LaO, AlO₂, and so on, so that AlO₂ is outermost. Adjacent planes are half a cell height apart. The in-plane lattice constant is that of the substrate.

Take these data, which are rough typical values:

- in-plane lattice constant \(a=0.3905\) nm and film cell height \(c=0.379\) nm;
- film permittivity \(\varepsilon_r=24\), assumed linear and uniform;
- substrate gap \(E_g=3.20\) eV and film gap \(5.60\) eV.

The ions carry their formal charges La³⁺, Al³⁺ and O²⁻, and the substrate planes are neutral. There are no defects, adsorbates or external fields, and at first no free carriers. The valence edges of the two oxides coincide at the interface. The \(z\) axis points outward from the substrate, and \(e>0\).

## (a) The field in the film

**Question.** Find the polarization of the unscreened film, then the screened field and its direction. What is the field in the substrate?

**Answer.** Per in-plane cell, LaO has charge \(3-2=+1\) and AlO₂ has charge \(3-4=-1\), in units of \(e\). The planes therefore carry charge densities \(\pm e/a^2\). Each film cell holds one such pair, separated by \(c/2\), with the positive plane nearer the substrate. Its dipole per area has size \((e/a^2)(c/2)\) and points towards the substrate. Division by the cell height gives the polarization

\[
P_z=-P_0,\qquad P_0=\frac{e}{2a^2}.
\]

The cells are cut so that whole cells fill the film with its actual end planes. No separate surface charge is then left over.

The ions and electrons of the film respond to the field with an induced polarization \(\varepsilon_0(\varepsilon_r-1)E_z\). Hence

\[
D_z=\varepsilon_0E_z-P_0+\varepsilon_0(\varepsilon_r-1)E_z
=\varepsilon_0\varepsilon_rE_z-P_0 .
\]

The stack is neutral and no external field acts, so \(D_z=0\) in the vacuum. Without free charge, \(D_z\) is continuous through the stack and vanishes everywhere. In the unpolarized substrate this means zero field. In the film it means

\[
E_z=\frac{P_0}{\varepsilon_0\varepsilon_r}=\frac{e}{2a^2\varepsilon_0\varepsilon_r}>0 .
\]

The field points outward, from the positive plane to the negative plane of each pair.

For the numbers, define \(N_0=1/(2a^2)\), which is half an electron per in-plane cell:

\[
N_0=\frac{1}{2(0.3905\ \text{nm})^2}=3.279\times10^{14}\ \text{cm}^{-2}.
\]

Thus \(P_0=eN_0=52.5\) μC/cm², and the screened field is \(24.7\) MV/cm, or \(2.47\) V/nm.

## (b) The gap between three and four cells

**Question.** Find the rise of the film's valence edge after \(n\) whole cells, including any correction from the discrete planes. Show that the substrate gap is exhausted between three and four cells.

**Answer.** Crossing a LaO plane outward changes \(\varepsilon_0\varepsilon_rE_z\) by \(+e/a^2\); crossing the next AlO₂ plane changes it by \(-e/a^2\). The field is therefore \(e/(a^2\varepsilon_0\varepsilon_r)\) between the two planes of a pair and zero between pairs. The potential falls by this field times \(c/2\) at each pair. An electron has potential energy \(-e\phi\), so its energy rises outward by

\[
s=e\,\frac{e}{a^2\varepsilon_0\varepsilon_r}\,\frac c2
=\frac{e^2c}{2a^2\varepsilon_0\varepsilon_r}
\]

per cell. This equals \(eE_zc\) with the average field of part (a). After \(n\) complete pairs the total rise across the film is \(ns\), with no end correction in this model. The cell-averaged energy reaches \(ns\) only at the outer face \(z=nc\); at the last AlO₂ plane it is \((n-\tfrac14)s\), a point taken up in parts (c) and (e).

Let \(E_v\) be the common valence edge at the interface. The substrate bands are flat, so its conduction edge lies at \(E_v+E_g\). The film's valence edge at the surface lies at \(E_v+ns\). The remaining gap between these states is

\[
G(n)=E_v+E_g-(E_v+ns)=E_g-ns,
\]

and it vanishes at

\[
n_c=\frac{E_g}{s}=\frac{2a^2\varepsilon_0\varepsilon_rE_g}{e^2c}.
\]

Here \(s=(2.472\ \text{eV/nm})(0.379\ \text{nm})=0.937\) eV, so

\[
n_c=\frac{3.20}{0.937}=3.42,\qquad n_cc=1.29\ \text{nm}.
\]

For whole cells,

\[
G(3)=3.20-2.811=0.389\ \text{eV},\qquad
G(4)=3.20-3.748=-0.548\ \text{eV}.
\]

The gap is open at three cells and would be overdrawn at four, as was to be shown. A discretized Poisson equation with the charged planes gives the same rises, 2.811 and 3.748 eV. Without screening, a direct sum over point ions gives a four-cell rise of 89.94 eV, against 89.95 eV from \(4s\varepsilon_r\). This second comparison tests the polarization and the sign of the tilt.

## (c) Charge transfer beyond the threshold

**Question.** Electrons of areal density \(N\) move from the surface valence edge to the substrate conduction edge at the interface. Find the equilibrium \(N\), first without band filling, and evaluate it for four cells.

**Answer.** Treat the transferred electrons and the holes left behind as charged sheets at the two faces of the film, a distance \(nc\) apart. They oppose the polar charge and reduce the average film field by the factor \((N_0-N)/N_0\), and the rise becomes \(ns(1-N/N_0)\). Moving one more electron costs \(E_g\) less this rise. With \(U\) the energy per area,

\[
\frac{dU}{dN}=E_g-ns\left(1-\frac N{N_0}\right),\qquad
\frac{d^2U}{dN^2}=\frac{ns}{N_0}>0 .
\]

If \(n<n_c\), the slope is already positive at \(N=0\), so no charge moves at zero temperature. If \(n>n_c\), the minimum is where the slope vanishes:

\[
1-\frac N{N_0}=\frac{E_g}{ns}=\frac{n_c}{n}
\quad\Longrightarrow\quad
N=N_0\left(1-\frac{n_c}{n}\right).
\]

The charge starts from zero at \(n_c\) and tends to half an electron per in-plane cell in a thick film. Without band filling, the total rise stays at \(E_g\) once transfer has begun. The negative \(G(4)\) in part (b) thus describes the film before transfer, not its equilibrium state. For four cells,

\[
N=3.279\times10^{14}\left(1-\frac{3.415}{4}\right)
=4.79\times10^{13}\ \text{cm}^{-2}.
\]

Holes placed on the last AlO₂ plane sit a quarter cell inside the surface, and the result then depends on how the valence edge is tied to the potential. If the edge follows the stepped potential of the planes, it lies at \(ns\) there: the threshold stays the same and the density rises to \(5.11\times10^{13}\) cm⁻². But each AlO₂ plane lies \(s/4\) above the interface even in a film with no average field, so that part belongs to the bulk bands. If the edge follows the average field of part (a), it lies at \((n-\tfrac14)s\): the threshold moves to \(n_c+\tfrac14=3.67\) and the density falls to \(2.93\times10^{13}\) cm⁻². In both cases the threshold lies between three and four cells.

With the charges again at the film faces, band filling adds a cost. For one spin-degenerate two-dimensional band of mass \(m\), the Fermi energy is \(\pi\hbar^2N/m\). Equal electron and hole masses add \(2\pi\hbar^2N/m\) to \(dU/dN\). With \(m=m_e\), the density falls to \(3.38\times10^{13}\) cm⁻², about 30% below the value without filling. The added term vanishes at \(N=0\), so it does not move the threshold. Confinement of the electrons in the substrate after transfer is left out, and so is confinement of the holes in the film. Hole confinement delays the threshold and can lower the density much further. With band filling and the chain model of part (e), a hole of mass \(m_e\) leaves only about \(6\times10^{12}\) cm⁻² at four cells. With the hard wall also considered there, no charge moves at four cells. The densities above are therefore estimates that leave out confinement energies.

## (d) Sensitivity and the other termination

**Question.** Which permittivities, and which valence offsets, keep \(n_c\) between three and four? What changes if the substrate ends in SrO and the film order is reversed?

**Answer.** With all else fixed, \(n_c\) is proportional to \(\varepsilon_r\). The limits are

\[
24\,\frac{3}{3.415}=21.1,\qquad 24\,\frac{4}{3.415}=28.1 .
\]

The gap closes at three cells once the permittivity is about 12% below 24, at the lower limit just found.

Now let the film's valence edge lie \(\delta\) below that of the substrate at the interface. The surface edge is then at \(E_v-\delta+ns\), and closure requires

\[
n_c=\frac{E_g+\delta}{s}.
\]

The condition \(3<n_c<4\) becomes \(3s-E_g<\delta<4s-E_g\), or \(-0.389<\delta<0.548\) eV. Exact alignment is therefore not needed.

On SrO-terminated SrTiO₃, the film starts with AlO₂ and ends with LaO. The dipole and the tilt change sign, and the film bands fall outward. Closure now occurs when the film's conduction edge at the surface, \(E_v+5.60\ \text{eV}-ns\), reaches the substrate valence edge \(E_v\). This gives \(n=5.60/0.937=5.98\), so close to six that the strained height of part (e) raises it to 6.09. The film gap sets this threshold, so the result of part (b) belongs to the TiO₂ termination.

## (e) Does the four-cell result survive in a real film?

**Question.** Estimate the effects of strain, localization of the surface hole, temperature and tunnelling. Compare the model with real samples.

**Answer.** *Strain.* Matching the film to the substrate stretches it in the plane by \(0.3905/0.379-1=3.03\%\). For an isotropic elastic film with a stress-free surface, the normal strain is \(-2\nu/(1-\nu)\) times the in-plane strain. A rough Poisson ratio \(\nu=0.24\) gives \(c=0.3717\) nm. With \(\varepsilon_r\) held fixed, \(n_c\) rises to 3.48.

*Hole localization.* The steep field confines a hole near the surface, so its level need not lie at the local band edge. Represent the out-of-plane motion by a chain with one site per cell. The hopping is \(t=\hbar^2/(2mc^2)\), and the site energies are \(js-2t\), with \(j=1,\ldots,n\), measured from \(E_v\). The shift \(-2t\) puts the band top of a long untilted chain at \(E_v\). No eigenvalue can exceed the largest site energy plus \(2t\), which is \(ns\). Localization can therefore delay closure but cannot advance it.

For four cells and a chosen mass \(m_e\), the highest level is 3.290 eV instead of 3.748 eV. For \(3m_e\) it is 3.579 eV. Both exceed 3.20 eV, but they depend on how the chain ends: its wave vanishes one full cell beyond the last site. For a continuous band edge with a hard wall at the film surface, \(z=4c\), the same masses give only 2.31 and 2.75 eV, and four cells would not suffice. The energies \(js\) also place each site at the outer face of its cell on the average tilt. Sites on the AlO₂ planes, with energies \((j-\tfrac14)s-2t\), give 3.055 and 3.345 eV; sites at the cell centres give 2.821 and 3.111 eV. The chain therefore shows that closure at four cells is possible, not that it is assured.

With mass \(m_e\) and the strained height together, the chain level is 3.204 eV. The margin of 0.004 eV is far below the accuracy of the model, so in this case four cells cannot be called safely sufficient. In the chain model, a heavier hole restores part of the margin.

*Temperature.* At three cells and 300 K, take both carriers as two-dimensional, with masses \(m_e\) and the hole at the unshifted band edge. The thermal density is then

\[
N_{\rm th}=\frac{m_ek_BT}{\pi\hbar^2}\,e^{-G(3)/(2k_BT)}
=5.8\times10^{9}\ \text{cm}^{-2}.
\]

This is about \(2\times10^{-5}\) of \(N_0\). The flat substrate bands do not confine the electrons, however. If they spread into the substrate in a single band of mass \(m_e\), with an assumed permittivity of 300, the density rises to about \(9\times10^{10}\) cm⁻². Localization of the hole lowers it again. Even the larger value is below \(3\times10^{-4}\) of \(N_0\), too little to screen the polar field.

*Tunnelling.* At four cells, an electron at the surface valence edge must cross the film. At distance \(x\) from the surface its energy is \(w=eE_zx\) above the local valence edge. A two-band estimate with film gap \(E_f\) and mass \(m_e\) gives the exponent

\[
2\int_0^{4c}\frac{\sqrt{2m_ew(1-w/E_f)}}{\hbar}\,dx=15.3 .
\]

An assumed attempt rate of \(10^{13}\) s⁻¹ leads to a time of about \(5\times10^{-7}\) s. The exponent grows as the square root of the mass, so \(3m_e\) gives 26.6 and about 0.035 s. Momentum matching is ignored, but for masses in this range the estimate leaves room for equilibrium to be reached in a laboratory measurement.

*Real samples.* Many TiO₂-terminated samples become conducting at about four cells, which agrees with the ideal threshold but does not prove its mechanism. The model field is about five times a rough bulk breakdown field of 5 MV/cm. An electron crossing three cells gains at most 2.81 eV, less than the film gap, so it cannot create a pair in the film by impact ionization. This does not rule out other kinds of breakdown. Such a field also makes a constant permittivity doubtful, and part (d) shows how little change is tolerated. Real films can also break the assumption of a defect-free surface: oxygen vacancies or adsorbates may supply the compensating charge. Suppose that such a source at the surface gives up electrons to the substrate at an energy cost \(C\) each, before the potential rise \(ns\) is subtracted. If \(C<E_g\), the source acts before the bands close, and its threshold is \(C/s\). Any \(C\) between 2.81 and 3.20 eV puts this threshold between three and four cells, just as band closure does. Agreement at four cells therefore cannot by itself distinguish band closure from compensation by defects. The remaining values are collected in the numerical output.

## Calculated quantities

```
In-plane lattice constant a: 0.3905 nm
Film cell height c: 0.3790 nm
Film permittivity: 24 (dimensionless)
Substrate gap: 3.20 eV
Film gap, rough: 5.60 eV
Polar charge density N0: 3.279e+14 cm^-2
Polarization P0: 52.53 uC/cm2
Bare rise, 4 cells, ion sum: 89.94 eV
Bare rise, 4 cells, formula: 89.95 eV
Screened film field: 24.72 MV/cm
Rise per cell: 0.9370 eV
Rise from Poisson solution, 1 cells: 0.937 eV
Rise from Poisson solution, 2 cells: 1.874 eV
Rise from Poisson solution, 3 cells: 2.811 eV
Rise from Poisson solution, 4 cells: 3.748 eV
Critical cell number n_c: 3.415 cells
Critical thickness: 1.294 nm
Remaining gap, 3 cells: 0.389 eV
Remaining gap, 4 cells before transfer: -0.548 eV
Transferred density, 4 cells: 4.79e+13 cm^-2
Same with band filling, mass 1: 3.38e+13 cm^-2
Permittivity giving n_c = 3: 21.08 (dimensionless)
Permittivity giving n_c = 4: 28.11 (dimensionless)
Film valence edge depth giving n_c = 3: -0.389 eV
Film valence edge depth giving n_c = 4: 0.548 eV
Cells to close the film's own gap: 5.98 cells
Poisson ratio, rough: 0.24 (dimensionless)
In-plane film strain: 3.03 percent
Strained cell height: 0.3717 nm
n_c with strained height: 3.482 cells
Hole level, 4 cells, mass 1 m_e: 3.290 eV
Hole level, 4 cells, mass 3 m_e: 3.579 eV
Hole level, mass 1 m_e and strain: 3.204 eV
Its margin over substrate gap: 0.0039 eV
Temperature: 300 K
Thermal density, 3 cells, mass 1: 5.8e+09 cm^-2
Tunnelling exponent, 4 cells, mass 1: 15.3 (dimensionless)
Assumed attempt rate: 1e+13 s^-1
Estimated tunnelling time: 4.6e-07 s
Bulk breakdown field, rough: 5 MV/cm
Film field / breakdown field: 4.9 (ratio)
```
